# Thermal population of the T centre's upper exciton doublet: test program

```python
# Result under test: the two lowest bound-exciton doublets of the silicon
# T centre, split by Delta, have the thermal population ratio
#     r = N1/N0 = exp(-Delta/kT),  about 0.8 percent at 4.2 K.
# Symbols: N0, N1 = total populations of lower and upper doublet; k = Boltzmann
# constant; T = lattice temperature; J = spin-3/2 operators of the bound hole;
# tau = exciton lifetime; W_down, W_up = phonon rates between the doublets;
# f = share of excitons fed into the upper doublet. Energies in meV.
import math
import numpy as np
from scipy import constants as const
from scipy.linalg import expm

K_MEV = const.k / const.e * 1e3
MUB_MEV = const.physical_constants["Bohr magneton in eV/T"][0] * 1e3
delta = 1.76
temp = 4.2
kT = K_MEV * temp


def thermal_ratio(split, temperature):
    return math.exp(-split / (K_MEV * temperature))


r = thermal_ratio(delta, temp)
share = r / (1 + r)
assert 0.0075 < r < 0.0085 and 0.0075 < share < 0.0085

print(f"Splitting Delta: {delta:.2f} meV")
print(f"Temperature T: {temp:.1f} K")
print(f"Boltzmann constant k: {K_MEV:.6f} meV/K")
print(f"Thermal energy kT: {kT:.4f} meV")
print(f"Delta/kT: {delta / kT:.3f}")
print(f"Population ratio N1/N0: {r:.5f} = {100 * r:.3f} percent")
print(f"Upper-doublet share N1/(N0+N1): {100 * share:.3f} percent")

# --- Degeneracy: a spin-3/2 hole in an arbitrary low-symmetry potential ---
m = np.array([1.5, 0.5, -0.5, -1.5])
raising = np.diag(np.sqrt(3.75 - m[1:] * (m[1:] + 1)), 1).astype(complex)
J = [(raising + raising.conj().T) / 2,
     (raising - raising.conj().T) / 2j,
     np.diag(m).astype(complex)]
rng = np.random.default_rng(7)
Q = rng.normal(size=(3, 3))
Q = (Q + Q.T) / 2
Q -= np.eye(3) * np.trace(Q) / 3
H = sum(Q[i, j] * J[i] @ J[j] for i in range(3) for j in range(3))
levels = np.linalg.eigvalsh(H)
H = H * delta / (levels[2] - levels[1])
levels = np.linalg.eigvalsh(H)
assert levels[1] - levels[0] < 1e-10 and levels[3] - levels[2] < 1e-10
assert abs(levels[3] - levels[0] - delta) < 1e-10
print("Hole levels in zero field (meV):",
      " ".join(f"{e:.3f}" for e in levels))

# Thermal density matrix, with the doublet projectors built from H itself
rho = expm(-H / kT)
upper = (np.eye(4) + 2 * H / delta) / 2
lower = np.eye(4) - upper
assert np.allclose(upper @ upper, upper, atol=1e-10)
ratio_rho = np.trace(upper @ rho).real / np.trace(lower @ rho).real
assert abs(ratio_rho / r - 1) < 1e-9
print(f"Ratio from 4-state density matrix: {ratio_rho:.5f}")

# --- Boltzmann factor from exact counting of states of a finite bath ---
# The bath is N equal oscillators with quantum Delta/8; its temperature is set
# by the mean number of quanta per oscillator.
parts = 8
mean_quanta = 1 / math.expm1(delta / parts / kT)
print(f"Bath quantum: {delta / parts:.3f} meV, "
      f"mean quanta per oscillator: {mean_quanta:.3f}")
errors = []
for N in (200, 2000, 20000):
    q = round(N * mean_quanta)
    counted = math.comb(q - parts + N - 1, N - 1) / math.comb(q + N - 1, N - 1)
    error = counted / r - 1
    errors.append(abs(error))
    # leading finite-bath error is a number of order ten divided by N
    assert abs(error) < 10 / N
    print(f"Counted ratio, bath of {N} oscillators: {counted:.6f}"
          f" (off by {100 * error:.3f} percent)")
assert errors[0] > errors[1] > errors[2]

# --- Phonon rates: Bose occupation from an explicit sum over levels ---
quanta = np.arange(200)
weights = np.exp(-quanta * delta / kT)
n_bose = float(np.sum(quanta * weights) / np.sum(weights))
assert abs(n_bose / (n_bose + 1) / r - 1) < 1e-10
print(f"Phonon occupation n at Delta: {n_bose:.6f}")
print(f"Rate ratio n/(n+1): {n_bose / (n_bose + 1):.5f}")

# --- Finite lifetime: steady state of four separate spin states ---
tau_ns = 1000.0
mix = np.array([[0.7, 0.3], [0.3, 0.7]])


def steady_ratio(relax_ns, f):
    w_down = 1 / relax_ns
    w_up = w_down * n_bose / (n_bose + 1)
    M = np.zeros((4, 4))
    M[:2, 2:] = w_down * mix
    M[2:, :2] = w_up * mix
    M -= np.diag(M.sum(axis=0) + 1 / tau_ns)
    feed = np.array([1 - f, 0, f, 0])
    p = np.linalg.solve(M, -feed)
    return (p[2] + p[3]) / (p[0] + p[1])


print(f"Exciton lifetime (rough): {tau_ns:.0f} ns")
for relax in (0.01, 0.1, 1.0):
    x = relax / tau_ns
    for f in (0.0, 0.4, 1.0):
        formula = (r + f * x) / (1 + (1 - f) * x)
        assert abs(steady_ratio(relax, f) / formula - 1) < 1e-8
    print(f"Relaxation time {relax:.2f} ns: N1/N0 = "
          f"{100 * steady_ratio(relax, 0.0):.3f} percent (lower fed), "
          f"{100 * steady_ratio(relax, 1.0):.3f} percent (upper fed)")
relax_limit = 0.01 * r * tau_ns
assert abs(steady_ratio(relax_limit, 1.0) / r - 1.01) < 1e-6
print(f"Relaxation time for 1 percent error, upper fed: "
      f"{1000 * relax_limit:.1f} ps")

# --- Sensitivity to temperature and splitting ---
h = 1e-4
slope_T = math.log(thermal_ratio(delta, temp + h)
                   / thermal_ratio(delta, temp - h)) / (2 * h)
slope_D = math.log(ratio_rho / (np.trace(upper @ expm(-H * (1 + h) / kT)).real
                   / np.trace(lower @ expm(-H * (1 + h) / kT)).real)) \
          / (-h * delta)
assert abs(slope_T / (delta / (kT * temp)) - 1) < 1e-6
assert abs(slope_D * kT + 1) < 1e-6
print(f"d ln r/dT: {slope_T:.3f} per K")
print(f"d ln r/dDelta: {slope_D:.3f} per meV")
warm = thermal_ratio(delta, temp + 0.1)
print(f"Ratio if sample is 0.1 K warmer: {100 * warm:.3f} percent"
      f" (change {100 * (warm / r - 1):+.1f} percent of r)")
for shift in (-0.05, 0.05):
    moved = thermal_ratio(delta + shift, temp)
    print(f"Ratio if Delta shifts by {shift:+.2f} meV: {100 * moved:.3f}"
          f" percent (change {100 * (moved / r - 1):+.1f} percent of r)")
for t in (1.5, 3.0, 10.0, 20.0):
    print(f"Ratio at {t:.1f} K: {100 * thermal_ratio(delta, t):.3g} percent")
print(f"Temperature where ratio is 1 percent: "
      f"{delta / (K_MEV * math.log(100)):.2f} K")

# --- Magnetic field: largest change over many field directions ---
g_hole = 1.2
directions = rng.normal(size=(300, 3))
directions /= np.linalg.norm(directions, axis=1)[:, None]
largest = {}
print(f"Linear hole g factor (rough): {g_hole:.1f}")
for field in (0.1, 1.0):
    changes, widths = [], []
    for u in directions:
        zeeman = g_hole * MUB_MEV * field * sum(u[i] * J[i] for i in range(3))
        e = np.linalg.eigvalsh(H + zeeman)
        b = np.exp(-(e - e[0]) / kT)
        changes.append((b[2] + b[3]) / (b[0] + b[1]) / r - 1)
        widths.append(max(e[1] - e[0], e[3] - e[2]))
    largest[field] = max(np.abs(changes))
    assert max(widths) > 1e-3
    print(f"Field {field:.1f} T: widest doublet splitting {max(widths):.4f} meV,"
          f" largest change of r {100 * largest[field]:.3f} percent")
# the change is even in the field, hence quadratic while it is small
assert largest[0.1] < 0.01
assert abs(largest[1.0] / largest[0.1] / 100 - 1) < 0.2

# --- Other levels ---
third = 5.0
print(f"Third doublet assumed at {third:.1f} meV: population relative to N0 "
      f"{thermal_ratio(third, temp):.1e}")
gap = 935.0
print(f"Optical gap (rough): {gap:.0f} meV; log10 of exp(-gap/kT): "
      f"{-gap / kT / math.log(10):.0f}")
print("checks complete")
```

It prints:

```
Splitting Delta: 1.76 meV
Temperature T: 4.2 K
Boltzmann constant k: 0.086173 meV/K
Thermal energy kT: 0.3619 meV
Delta/kT: 4.863
Population ratio N1/N0: 0.00773 = 0.773 percent
Upper-doublet share N1/(N0+N1): 0.767 percent
Hole levels in zero field (meV): -0.880 -0.880 0.880 0.880
Ratio from 4-state density matrix: 0.00773
Bath quantum: 0.220 meV, mean quanta per oscillator: 1.195
Counted ratio, bath of 200 oscillators: 0.007445 (off by -3.661 percent)
Counted ratio, bath of 2000 oscillators: 0.007702 (off by -0.343 percent)
Counted ratio, bath of 20000 oscillators: 0.007725 (off by -0.042 percent)
Phonon occupation n at Delta: 0.007789
Rate ratio n/(n+1): 0.00773
Exciton lifetime (rough): 1000 ns
Relaxation time 0.01 ns: N1/N0 = 0.773 percent (lower fed), 0.774 percent (upper fed)
Relaxation time 0.10 ns: N1/N0 = 0.773 percent (lower fed), 0.783 percent (upper fed)
Relaxation time 1.00 ns: N1/N0 = 0.772 percent (lower fed), 0.873 percent (upper fed)
Relaxation time for 1 percent error, upper fed: 77.3 ps
d ln r/dT: 1.158 per K
d ln r/dDelta: -2.763 per meV
Ratio if sample is 0.1 K warmer: 0.865 percent (change +12.0 percent of r)
Ratio if Delta shifts by -0.05 meV: 0.887 percent (change +14.8 percent of r)
Ratio if Delta shifts by +0.05 meV: 0.673 percent (change -12.9 percent of r)
Ratio at 1.5 K: 0.000122 percent
Ratio at 3.0 K: 0.11 percent
Ratio at 10.0 K: 13 percent
Ratio at 20.0 K: 36 percent
Temperature where ratio is 1 percent: 4.44 K
Linear hole g factor (rough): 1.2
Field 0.1 T: widest doublet splitting 0.0202 meV, largest change of r 0.034 percent
Field 1.0 T: widest doublet splitting 0.2023 meV, largest change of r 3.363 percent
Third doublet assumed at 5.0 meV: population relative to N0 1.0e-06
Optical gap (rough): 935 meV; log10 of exp(-gap/kT): -1122
checks complete
```
